# Current-induced force from a released charge imbalance in a finite wire: test program

```python
"""
Result under test: a tight-binding wire, released from a charge imbalance, shows
a force plateau on its impurity atom equal to the open-lead steady-state force
  F = -(4 q eps / a) * integral_0^pi dk/(2 pi) T(k) [fL - fR],
  T(k) = 4 g^2 sin^2 k / (4 g^2 sin^2 k + eps^2),
until the signal reflected by the wire ends returns at L*hbar/g.
Symbols: g hopping (eV), a spacing (nm), q power in g(d)=g*(a/d)^q,
eps impurity level (eV), W imbalance (eV), mu chemical potential (eV),
L sites per lead, fL and fR Fermi functions centred at mu+W/2 and mu-W/2.
Density matrices are per spin; spin enters observables as a factor 2.
Positive force and positive electron flow point to the right.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import expit

HBAR = sc.hbar / sc.e * 1e15            # eV fs
KB = sc.k / sc.e                        # eV/K
NN = sc.e / 1e-9 * 1e9                  # nN per (eV/nm)
UA = sc.e * 1e15 * 1e6                  # microampere per (electron/fs)
g, a, q = 1.0, 0.25, 2.0
eps, W, mu, temp, L = -1.0, 0.4, 0.0, 300.0, 200


def fermi(energy, centre, temperature):
    return expit((centre - energy) / (KB * temperature))


def wire(length, level):
    n = 2 * length + 1
    h = -g * (np.eye(n, k=1) + np.eye(n, k=-1))
    h[length, length] = level
    return h


def prepare(length, level, centre, bias, temperature, keep_step=False):
    """Initial density matrix and the Hamiltonian that drives it.
    keep_step: start from equilibrium and hold a potential step instead."""
    h = wire(length, level)
    step = np.diag(0.5 * bias * np.sign(np.arange(-length, length + 1)))
    h_start, h_run = (h, h - step) if keep_step else (h + step, h)
    e, v = np.linalg.eigh(h_start)
    return (v * fermi(e, centre, temperature)) @ v.T, h_run


def propagate(rho0, h_run, times):
    """3x3 block of rho(t) around the impurity, exact in time."""
    mid = len(h_run) // 2
    e, u = np.linalg.eigh(h_run)
    rho_eig = u.T @ rho0 @ u
    phase = np.exp(-1j * np.outer(times, e) / HBAR)
    rows = u[mid - 1:mid + 2][None, :, :] * phase[:, None, :]
    flat = rows.reshape(-1, len(e))
    right = (flat @ rho_eig).reshape(rows.shape)
    return right @ rows.conj().transpose(0, 2, 1)


def bond_force(block):
    return -4 * q * g / a * (block[..., 0, 1] - block[..., 1, 2]).real


def bond_flow(block):
    return 2 * g / HBAR * (block[..., 1, 0] + block[..., 2, 1]).imag


def window_average(length, level, centre, bias, temperature,
                   span=(0.4, 0.8), keep_step=False):
    times = np.linspace(span[0], span[1], 101) * length * HBAR / g
    rho0, h_run = prepare(length, level, centre, bias, temperature, keep_step)
    blocks = propagate(rho0, h_run, times)
    weight = np.hanning(len(times))
    weight /= weight.sum()
    mean = np.tensordot(weight, blocks, axes=(0, 0))
    return bond_force(mean), bond_flow(mean), 2 * mean[1, 1].real, \
        np.std(bond_force(blocks))


def open_lead(level, centre, bias, temperature, returned=False):
    """Closed formulas: force (eV/nm) and electron flow (1/fs)."""
    m = 200000
    k = (np.arange(m) + 0.5) * np.pi / m
    s = 2 * g * np.sin(k)
    energy = -2 * g * np.cos(k)
    trans = s**2 / (s**2 + level**2)
    df = (fermi(energy, centre + bias / 2, temperature)
          - fermi(energy, centre - bias / 2, temperature))
    ff, fc = (1 - 4 * trans, 3 - 4 * trans) if returned else (1.0, 1.0)
    force = -4 * q * level / a * np.sum(trans * df * ff) / (2 * m)
    flow = np.sum(trans * df * fc * s) / m / HBAR
    return force, flow


def green_function_state(level, centre, bias, temperature):
    """Continuum part of the open-lead density matrix on five sites."""
    m = 6000
    k = (np.arange(m) + 0.5) * np.pi / m
    energy, gamma = -2 * g * np.cos(k), 2 * g * np.sin(k)
    inverse = energy[:, None, None] * np.eye(5) - wire(2, level) + 0j
    inverse[:, 0, 0] += g * np.exp(1j * k)
    inverse[:, 4, 4] += g * np.exp(1j * k)
    green = np.linalg.inv(inverse)
    rho = np.zeros((5, 5), complex)
    for site, sign in ((0, 1), (4, -1)):
        occ = fermi(energy, centre + sign * bias / 2, temperature)
        col = green[:, :, site]
        rho += np.einsum('k,ki,kj->ij', occ * gamma**2, col, col.conj())
    return rho / (2 * m)


def force_by_displacement(rho, level):
    """-2 Tr(rho dH/dx) with dH/dx from moving the central atom."""
    def h_at(shift):
        x = (np.arange(5) - 2.0) * a
        x[2] += shift
        hop = -g * (a / np.diff(x))**q
        return np.diag(hop, 1) + np.diag(hop, -1) + np.diag([0, 0, level, 0, 0])
    d = 1e-5
    return -2 * np.trace(rho @ (h_at(d) - h_at(-d))).real / (2 * d)


# Spectral propagation against direct integration of the commutator
rho_s, h_s = prepare(20, eps, mu, W, temp)
rho_t, dt, t_end = rho_s.astype(complex), 0.01, 8.0


def rate(r):
    return -1j / HBAR * (h_s @ r - r @ h_s)


for _ in range(int(round(t_end / dt))):
    k1 = rate(rho_t)
    k2 = rate(rho_t + dt / 2 * k1)
    k3 = rate(rho_t + dt / 2 * k2)
    k4 = rate(rho_t + dt * k3)
    rho_t = rho_t + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
step_error = np.max(np.abs(rho_t[19:22, 19:22]
                           - propagate(rho_s, h_s, np.array([t_end]))[0]))
assert step_error < 1e-6

# Closed formula against Green functions and a displaced atom
F_open, N_open = open_lead(eps, mu, W, temp)
rho_open = green_function_state(eps, mu, W, temp)
F_green = force_by_displacement(rho_open, eps)
assert abs(F_green / F_open - 1) < 1e-5
assert abs(bond_flow(rho_open[1:4, 1:4]) / N_open - 1) < 1e-5

# Plateau of the finite wire against open leads, with wire length
lengths = (100, 200, 300)
plateaus = {n: window_average(n, eps, mu, W, temp) for n in lengths}
F_wire, N_wire, n0_wire, ripple = plateaus[L]
assert abs(F_wire / F_open - 1) < 0.01
assert abs(N_wire / N_open - 1) < 0.01
assert abs(plateaus[300][0] / F_open - 1) < 0.01

# Opposite impurity level, and a case away from half filling
F_flip = window_average(L, -eps, mu, W, temp)[0]
assert abs(F_flip / open_lead(-eps, mu, W, temp)[0] - 1) < 0.01
assert F_flip * F_wire < 0
other = (0.6, -0.8, 0.3, temp)
F_other, F_other_open = window_average(L, *other)[0], open_lead(*other)[0]
assert abs(F_other / F_other_open - 1) < 0.02

# The wire end has little effect up to 0.8 of the return time, and a large one after it
t_ret = L * HBAR / g
rho0, h_run = prepare(L, eps, mu, W, temp)
rho0_long, h_long = prepare(300, eps, mu, W, temp)
early = np.linspace(0, 0.8 * t_ret, 60)
gap_early = np.max(np.abs(bond_force(propagate(rho0, h_run, early))
                          - bond_force(propagate(rho0_long, h_long, early))))
late = np.array([1.25 * t_ret])
gap_late = abs(bond_force(propagate(rho0, h_run, late))
               - bond_force(propagate(rho0_long, h_long, late)))[0]
assert gap_early < 0.01 * abs(F_open) and gap_late > abs(F_open)

# Force and current after the first return
F_back, N_back = window_average(L, eps, mu, W, temp, span=(1.3, 1.8))[:2]
F_back_th, N_back_th = open_lead(eps, mu, W, temp, returned=True)
assert abs(F_back - F_back_th) < 0.05 * abs(F_back_th)
assert abs(N_back - N_back_th) < 0.05 * abs(N_open)

# Bound state: remembered in the charge, absent from the force
levels, states = np.linalg.eigh(h_run)
bound = states[:, 0]
occ_bound = bound @ rho0 @ bound
bound_block = np.outer(bound, bound)[L - 1:L + 2, L - 1:L + 2]
assert levels[0] < -2 * g and abs(bond_force(bound_block)) < 1e-8
n0_continuum = 2 * rho_open[2, 2].real
n0_bound = 2 * occ_bound * bound[L]**2
assert abs(n0_wire - n0_continuum - n0_bound) < 0.005

# Cold wires suffer from discrete filling, warm wires do not
scan = (196, 200, 204, 208, 212)
cold_T = 3.0
F_cold_open = open_lead(eps, mu, W, cold_T)[0]
cold_err = max(abs(window_average(n, eps, mu, W, cold_T)[0] / F_cold_open - 1)
               for n in scan)
warm_err = max(abs(window_average(n, eps, mu, W, temp)[0] / F_open - 1)
               for n in scan)
assert warm_err < 0.01 and cold_err > 3 * warm_err

# Sizes of neglected effects
F_step, N_step = window_average(L, eps, mu, W, temp, keep_step=True)[:2]
F_step_long = window_average(300, eps, mu, W, temp, keep_step=True)[0]
assert abs(F_step - F_step_long) < 0.03 * abs(F_open)
rho_eq = prepare(L, eps, mu, 0.0, temp)[0]
dn0 = n0_wire - 2 * rho_eq[L, L]
U_rough = 5.0
level_shift = U_rough * dn0
F_shifted = open_lead(eps + level_shift, mu, W, temp)[0]
excess = 2 * np.mean(np.diag(rho0)[L // 4:3 * L // 4]) - 1
mass_rough = 200.0
travel = 0.5 * F_wire * NN * 1e-9 / (mass_rough * sc.atomic_mass) \
    * (t_ret * 1e-15)**2 * 1e9
v_fermi = 2 * g * a / HBAR
F_linear = -2 * q * eps * N_open / v_fermi

print(f"hopping g = {g:.2f} eV, spacing a = {a:.2f} nm, power q = {q:.0f}")
print(f"impurity level = {eps:.2f} eV, imbalance W = {W:.2f} eV")
print(f"chemical potential = {mu:.2f} eV, temperature = {temp:.0f} K")
print(f"sites per lead L = {L}, all sites = {2*L+1}")
print(f"thermal energy kT = {KB*temp:.4f} eV")
print(f"lead level spacing at band centre = {2*np.pi*g/(L+1):.4f} eV")
print(f"fastest speed = {v_fermi:.4f} nm/fs")
print(f"return time = {t_ret:.1f} fs")
print(f"plateau window = {0.4*t_ret:.1f} to {0.8*t_ret:.1f} fs")
print(f"transmission at band centre = {4*g*g/(4*g*g+eps**2):.4f}")
print(f"spectral vs stepped density matrix, max gap = {step_error:.1e}")
show = np.array([0, 2, 5, 10, 20, 40, 60, 80, 100, 120, 140, 160, 200.0])
for t, f in zip(show, bond_force(propagate(rho0, h_run, show))):
    print(f"force at {t:5.0f} fs = {f:8.4f} eV/nm")
print(f"plateau force, wire = {F_wire:.5f} eV/nm = {F_wire*NN:.5f} nN")
print(f"open-lead force, formula = {F_open:.5f} eV/nm = {F_open*NN:.5f} nN")
print(f"open-lead force, Green function = {F_green:.5f} eV/nm")
print(f"ripple (rms) in window = {ripple:.1e} eV/nm")
print(f"current, wire = {N_wire*UA:.3f} uA, open leads = {N_open*UA:.3f} uA")
print(f"small-bias force from open-lead flow = {F_linear:.5f} eV/nm")
for n in lengths:
    print(f"L = {n}: force error = {100*(plateaus[n][0]/F_open-1):.4f} %")
print(f"plateau force for level {-eps:+.1f} eV = {F_flip:.5f} eV/nm")
print(f"other case: level {other[0]} eV, mu {other[1]} eV, W {other[2]} eV")
print(f"  wire {F_other:.5f}, open leads {F_other_open:.5f} eV/nm")
print(f"L=200 vs 300, largest sampled gap before 0.8 return = {gap_early:.1e} eV/nm")
print(f"L=200 vs 300, gap at 1.25 return = {gap_late:.4f} eV/nm")
print(f"after return: force wire {F_back:.4f}, formula {F_back_th:.4f} eV/nm")
print(f"after return: current wire {N_back*UA:.3f}, "
      f"formula {N_back_th*UA:.3f} uA")
print(f"bound level = {levels[0]:.4f} eV, occupation = {occ_bound:.5f} per spin")
print(f"impurity electrons: wire {n0_wire:.4f}, continuum {n0_continuum:.4f}, "
      f"bound {n0_bound:.4f}")
print(f"worst force error, L = 196..212: {cold_T:.0f} K {100*cold_err:.3f} %, "
      f"{temp:.0f} K {100*warm_err:.4f} %")
print(f"open-lead force at {cold_T:.0f} K = {F_cold_open:.5f} eV/nm")
print(f"initial excess in left lead = {excess:.4f} electrons/site")
print(f"potential step kept: force = {F_step:.4f} eV/nm, "
      f"current = {N_step*UA:.3f} uA")
print(f"  same force with L = 300: {F_step_long:.4f} eV/nm")
print(f"impurity charge change from equilibrium = {dn0:.5f} electrons")
print(f"level shift for rough U = {U_rough:.0f} eV: {level_shift:.4f} eV")
print(f"  force with shifted level = {F_shifted:.5f} eV/nm")
print(f"atom travel by return time, rough mass {mass_rough:.0f} u = "
      f"{travel:.5f} nm")
print(f"  relative hopping change = {100*q*travel/a:.2f} %")
print("finished without a failed check")
```

Output:

```
hopping g = 1.00 eV, spacing a = 0.25 nm, power q = 2
impurity level = -1.00 eV, imbalance W = 0.40 eV
chemical potential = 0.00 eV, temperature = 300 K
sites per lead L = 200, all sites = 401
thermal energy kT = 0.0259 eV
lead level spacing at band centre = 0.0313 eV
fastest speed = 0.7596 nm/fs
return time = 131.6 fs
plateau window = 52.7 to 105.3 fs
transmission at band centre = 0.8000
spectral vs stepped density matrix, max gap = 3.1e-10
force at     0 fs =   0.4881 eV/nm
force at     2 fs =   0.8470 eV/nm
force at     5 fs =   0.8141 eV/nm
force at    10 fs =   0.8032 eV/nm
force at    20 fs =   0.8107 eV/nm
force at    40 fs =   0.8157 eV/nm
force at    60 fs =   0.8157 eV/nm
force at    80 fs =   0.8158 eV/nm
force at   100 fs =   0.8153 eV/nm
force at   120 fs =   0.8222 eV/nm
force at   140 fs =  -1.9975 eV/nm
force at   160 fs =  -1.8148 eV/nm
force at   200 fs =  -1.7981 eV/nm
plateau force, wire = 0.81583 eV/nm = 0.13071 nN
open-lead force, formula = 0.81583 eV/nm = 0.13071 nN
open-lead force, Green function = 0.81583 eV/nm
ripple (rms) in window = 2.9e-04 eV/nm
current, wire = 24.775 uA, open leads = 24.775 uA
small-bias force from open-lead flow = 0.81424 eV/nm
L = 100: force error = -0.0080 %
L = 200: force error = -0.0000 %
L = 300: force error = -0.0000 %
plateau force for level +1.0 eV = -0.81583 eV/nm
other case: level 0.6 eV, mu -0.8 eV, W 0.3 eV
  wire -0.45249, open leads -0.45249 eV/nm
L=200 vs 300, largest sampled gap before 0.8 return = 3.4e-04 eV/nm
L=200 vs 300, gap at 1.25 return = 2.6306 eV/nm
after return: force wire -1.7928, formula -1.7928 eV/nm
after return: current wire -4.893, formula -4.893 uA
bound level = -2.2361 eV, occupation = 0.99973 per spin
impurity electrons: wire 1.4470, continuum 0.5528, bound 0.8942
worst force error, L = 196..212: 3 K 1.854 %, 300 K 0.0000 %
open-lead force at 3 K = 0.81569 eV/nm
initial excess in left lead = 0.0638 electrons/site
potential step kept: force = 0.3337 eV/nm, current = 24.723 uA
  same force with L = 300: 0.3337 eV/nm
impurity charge change from equilibrium = -0.00024 electrons
level shift for rough U = 5 eV: -0.0012 eV
  force with shifted level = 0.81641 eV/nm
atom travel by return time, rough mass 200 u = 0.00341 nm
  relative hopping change = 2.73 %
finished without a failed check
```
